# Van der Waals attraction of shallow donors and excitons from hydrogen: a numerical check

```python
"""Van der Waals attraction of shallow donors and excitons by rescaling hydrogen.

Result under test: two isotropic donors of effective mass m in a host of relative
permittivity eps attract as -C6/R^6 with C6 = C6(hydrogen) * eps^4 / m^5.
For excitons m is the reduced mass. Atomic units inside; eV and angstrom printed.
S = squared dipole matrix element along one axis, gap = excitation energy.
Silicon: inverse masses 1/m_t (two axes) and 1/m_l (valley axis), with C6 averaged
over valleys. A core well -depth*exp(-r/width) models the donor's short-range core.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, roots_laguerre

HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e10
LIGHT = 1 / const.fine_structure
C6_UNIT = HARTREE * BOHR**6
X, W = roots_laguerre(80)


def radial_functions(l, n):
    """Orthonormal Laguerre functions and derivatives, without exp(-x/2)."""
    values, slopes = [], []
    for k in range(n):
        norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * l + 3)))
        lag = eval_genlaguerre(k, 2 * l + 2, X)
        dlag = -eval_genlaguerre(k - 1, 2 * l + 3, X) if k else 0 * X
        f = norm * X**l * lag
        values.append(f)
        slopes.append(norm * (l * X**(l - 1.0) * lag + X**l * dlag) - f / 2)
    return np.array(values), np.array(slopes)


def hamiltonian(ls, m, n, inv_t, inv_l, eps, beta, depth, width):
    """One-donor Hamiltonian in the sector with angular momenta ls and fixed m."""
    s, size = 2 * beta, len(ls) * n
    h = np.zeros((size, size))
    gradient = {}

    def angular(l):
        return np.sqrt((l * l - m * m) / (4.0 * l * l - 1))

    for i, l in enumerate(ls):
        block = slice(i * n, (i + 1) * n)
        f, d = radial_functions(l, n)
        g = f / X
        kinetic = (d * W * X**2) @ d.T + l * (l + 1) * (g * W * X**2) @ g.T
        potential = -s / (eps * X) - depth * np.exp(-X / (s * width))
        h[block, block] += 0.5 * inv_t * s**2 * kinetic
        h[block, block] += (f * W * X**2 * potential) @ f.T
        up = gradient.setdefault(l + 1, np.zeros((size, len(X))))
        up[block] += angular(l + 1) * (d - l * g)
        if l > m:
            down = gradient.setdefault(l - 1, np.zeros((size, len(X))))
            down[block] += angular(l) * (d + (l + 1) * g)
    for part in gradient.values():
        h += 0.5 * (inv_l - inv_t) * s**2 * (part * W * X**2) @ part.T
    return h


def donor(inv_t, inv_l, eps, beta, n, lmax, depth=0.0, width=1.0):
    """Binding energy and, for polarizations z and x, the gaps and strengths S."""
    args = (n, inv_t, inv_l, eps, beta, depth, width)
    even = list(range(0, lmax + 1, 2))
    odd = list(range(1, lmax + 2, 2))
    energy, vectors = np.linalg.eigh(hamiltonian(even, 0, *args))
    ground = vectors[:, 0]
    spectrum = {}
    for axis, m in (("z", 0), ("x", 1)):
        levels, states = np.linalg.eigh(hamiltonian(odd, m, *args))
        dipole = np.zeros((len(odd) * n, len(even) * n))
        for i, lo in enumerate(odd):
            for j, le in enumerate(even):
                if abs(lo - le) != 1:
                    continue
                if axis == "z":
                    top = max(lo, le)
                    factor = top / np.sqrt(4.0 * top**2 - 1)
                elif lo > le:
                    factor = -np.sqrt((le + 1) * (le + 2) / (2 * (2 * le + 1) * (2 * le + 3)))
                else:
                    factor = np.sqrt(le * (le - 1) / (2 * (2 * le - 1) * (2 * le + 1)))
                fo, fe = radial_functions(lo, n)[0], radial_functions(le, n)[0]
                dipole[i*n:(i+1)*n, j*n:(j+1)*n] = factor * (fo * W * X**3) @ fe.T / (2 * beta)
        spectrum[axis] = (levels - energy[0], (states.T @ dipole @ ground)**2)
    return -energy[0], spectrum


def pair_sum(first, second):
    return np.sum(np.outer(first[1], second[1]) / np.add.outer(first[0], second[0]))


def averaged_c6(spectrum, eps):
    gaps = np.concatenate([spectrum["z"][0], spectrum["x"][0]])
    weights = np.concatenate([spectrum["z"][1] / 3, 2 * spectrum["x"][1] / 3])
    return 6 * pair_sum((gaps, weights), (gaps, weights)) / eps**2


# Rough, rounded host parameters
eps_si, mt_si, ml_si = 12.0, 0.19, 0.92
eps_ga, me_ga, mh_ga = 13.0, 0.067, 0.5
phonon_ga, binding_si_measured = 0.036, 0.045  # eV, rough sizes

# Hydrogen reference
binding_h, spectrum_h = donor(1, 1, 1, 1.0, 14, 0)
c6_h = averaged_c6(spectrum_h, 1)
alpha_h = 2 * np.sum(spectrum_h["z"][1] / spectrum_h["z"][0])
assert abs(binding_h - 0.5) < 1e-9 and abs(alpha_h - 4.5) < 1e-6


def scaled_c6(mass, eps):
    return c6_h * eps**4 / mass**5


# Scaling law against a radial grid in the unscaled GaAs parameters
points, box = 4000, 5000.0
step = box / (points + 1)
r = step * np.arange(1, points + 1)
hop = -1 / (2 * me_ga * step**2)
diag_s = -2 * hop - 1 / (eps_ga * r)
e0, u0 = eigh_tridiagonal(diag_s, np.full(points - 1, hop), select="i", select_range=(0, 0))
source = r * u0[:, 0]
nodes, node_weights = np.polynomial.legendre.leggauss(32)
omega_scale, c6_grid = 2e-4, 0.0
for t, wt in zip(nodes, node_weights):
    omega = omega_scale * (1 + t) / (1 - t)
    band = np.full((3, points), hop, dtype=complex)
    band[1] = diag_s + 1 / (me_ga * r**2) - e0[0] + 1j * omega
    response = solve_banded((1, 1), band, source)
    alpha = 2 / 3 * np.real(source @ response)
    c6_grid += wt * 2 * omega_scale / (1 - t)**2 * alpha**2
c6_grid *= 3 / (np.pi * eps_ga**2)
c6_ga = scaled_c6(me_ga, eps_ga)
assert abs(c6_grid / c6_ga - 1) < 2e-3
assert abs(-e0[0] / (me_ga / (2 * eps_ga**2)) - 1) < 1e-3

# Sum formula and power law against diagonalization of two coupled donors
_, spec = donor(1 / me_ga, 1 / me_ga, eps_ga, 1.2 * me_ga / eps_ga, 10, 0)
gap, amp = spec["z"][0], np.sqrt(spec["z"][1])
radius_ga = eps_ga / me_ga
shifts = []
for distance in (20 * radius_ga, 30 * radius_ga):
    coupling = np.outer(amp, amp).ravel() / (eps_ga * distance**3)
    row = np.concatenate([coupling, coupling, -2 * coupling])
    two = np.diag(np.concatenate([[0.0], np.tile(np.add.outer(gap, gap).ravel(), 3)]))
    two[0, 1:] = two[1:, 0] = row
    shifts.append(np.linalg.eigvalsh(two)[0])
power = np.log(shifts[1] / shifts[0]) / np.log(1.5)
assert abs(power + 6) < 1e-3
assert abs(-shifts[0] * (20 * radius_ga)**6 / c6_ga - 1) < 2e-3

# Excitons: kinetic separation, and dipole coupling for different mass splits
p, P, a, b = sp.symbols("p P a b", positive=True)
kinetic = (p + a * P / (a + b))**2 / (2 * a) + (-p + b * P / (a + b))**2 / (2 * b)
assert sp.simplify(kinetic - P**2 / (2 * (a + b)) - p**2 * (a + b) / (2 * a * b)) == 0
rel1, rel2 = np.array([0.3, 0.5, 0.9]), np.array([0.7, -0.2, 0.8])
far = np.array([0.0, 0.0, 1000.0])
dipole_energy = (rel1 @ rel2 - 3 * rel1[2] * rel2[2]) / far[2]**3
for split in (1.0, 0.5, mh_ga / (me_ga + mh_ga)):
    one = [(-1, split * rel1), (1, (split - 1) * rel1)]
    other = [(-1, far + split * rel2), (1, far + (split - 1) * rel2)]
    coulomb = sum(q * k / np.linalg.norm(u - v) for q, u in one for k, v in other)
    assert abs(coulomb / dipole_energy - 1) < 1e-2
mu_ga = me_ga * mh_ga / (me_ga + mh_ga)

# Small traceless anisotropy has no first-order effect on binding or averaged C6
delta, small = 0.02, []
for sign in (1, -1):
    e_b, sp_b = donor(1 + sign * delta, 1 - 2 * sign * delta, 1, 1.0, 12, 4)
    small.append((e_b, averaged_c6(sp_b, 1)))
assert abs(small[0][0] - small[1][0]) / (2 * delta * binding_h) < 0.01
assert abs(small[0][1] - small[1][1]) / (2 * delta * c6_h) < 0.02

# Silicon with its full mass anisotropy
m_si = 3 / (2 / mt_si + 1 / ml_si)
si_args = (1 / mt_si, 1 / ml_si, eps_si, 0.03)
binding_si, spec_si = donor(*si_args, 14, 12)
c6_si = averaged_c6(spec_si, eps_si)
binding_low, spec_low = donor(*si_args, 11, 8)
assert abs(binding_low / binding_si - 1) < 5e-3
assert abs(averaged_c6(spec_low, eps_si) / c6_si - 1) < 1e-2
for axis, inverse_mass in (("z", 1 / ml_si), ("x", 1 / mt_si)):
    total = 2 * np.sum(spec_si[axis][0] * spec_si[axis][1])
    assert abs(total / inverse_mass - 1) < 1e-2
assert binding_si > m_si / (2 * eps_si**2)

# Valley average against an explicit sum over valley pairs, general direction
direction = np.array([0.36, 0.48, 0.80])
tensor = np.eye(3) - 3 * np.outer(direction, direction)
explicit = 0.0
for v1 in range(3):
    for v2 in range(3):
        for i in range(3):
            for j in range(3):
                s1 = spec_si["z" if i == v1 else "x"]
                s2 = spec_si["z" if j == v2 else "x"]
                explicit += tensor[i, j]**2 * pair_sum(s1, s2) / (9 * eps_si**2)
assert abs(explicit / c6_si - 1) < 1e-9

# Core well fitted to the rough measured binding, for two widths
target = binding_si_measured / HARTREE
core = []
for width in (5.0, 10.0):
    def mismatch(depth):
        h = hamiltonian(list(range(0, 13, 2)), 0, 14, *si_args, depth, width)
        return -np.linalg.eigvalsh(h)[0] - target
    depth = brentq(mismatch, 0.0, 10 / width**2, xtol=1e-10)
    e_core, spec_core = donor(*si_args, 14, 12, depth, width)
    assert abs(e_core / target - 1) < 1e-4
    core.append((width, averaged_c6(spec_core, eps_si)))
    assert core[-1][1] < c6_si

# Worked numbers
print(f"Hydrogen C6 = {c6_h:.4f} atomic units = {c6_h * C6_UNIT:.3f} eV A^6")
print(f"Hydrogen polarizability = {alpha_h:.4f} atomic units")
print(f"Si inputs (rough): eps = {eps_si:.0f}, m_t = {mt_si}, m_l = {ml_si} electron masses")
print(f"GaAs inputs (rough): eps = {eps_ga:.0f}, m_e = {me_ga}, m_h = {mh_ga} electron masses")
print(f"Si one-mass value m = {m_si:.4f} electron masses")
print(f"GaAs exciton reduced mass = {mu_ga:.4f} electron masses")
for name, mass, eps in (("Si donor, one mass", m_si, eps_si),
                        ("GaAs donor", me_ga, eps_ga), ("GaAs exciton", mu_ga, eps_ga)):
    radius, unit, c6 = eps / mass, mass / eps**2, scaled_c6(mass, eps)
    mean_gap = 3 * unit / c6_h
    print(f"{name}: radius a* = {radius * BOHR:.1f} A")
    print(f"{name}: energy unit E* = {unit * HARTREE:.5f} eV, binding = {unit * HARTREE / 2:.5f} eV")
    print(f"{name}: C6 = {c6 * C6_UNIT:.3e} eV A^6 = {c6:.3e} atomic units")
    print(f"{name}: C6 ratio to hydrogen = {c6 / c6_h:.3e}")
    print(f"{name}: R = 20 a* = {20 * radius * BOHR:.0f} A, E = {-c6 / (20 * radius)**6 * HARTREE:.3e} eV")
    print(f"{name}: mean excitation energy = {mean_gap * HARTREE:.5f} eV")
    print(f"{name}: retardation length = {LIGHT / (np.sqrt(eps) * mean_gap) * BOHR:.2e} A")
print(f"GaAs polar phonon energy (rough input) = {phonon_ga} eV")
print(f"GaAs donor C6, radial grid / scaling law = {c6_grid / c6_ga:.5f}")
print(f"Fitted power of R from diagonalization = {power:.5f}")
print(f"C6 ratio GaAs donor / Si one-mass donor = {c6_ga / scaled_c6(m_si, eps_si):.1f}")
print(f"C6 ratio GaAs exciton / GaAs donor = {scaled_c6(mu_ga, eps_ga) / c6_ga:.3f}")
print(f"Si anisotropic: binding = {binding_si * HARTREE:.5f} eV")
print(f"Si anisotropic: C6 = {c6_si * C6_UNIT:.3e} eV A^6 = {c6_si:.3e} atomic units")
print(f"Si anisotropic C6 / one-mass C6 = {c6_si / scaled_c6(m_si, eps_si):.3f}")
print(f"Si mass that reproduces binding = {2 * eps_si**2 * binding_si:.4f} electron masses")
print(f"Si mass that reproduces C6 = {(c6_h * eps_si**4 / c6_si)**0.2:.4f} electron masses")
print(f"Si measured donor binding (rough input) = {binding_si_measured} eV")
for width, value in core:
    print(f"Si with core well of width {width * BOHR:.2f} A: C6 = {value * C6_UNIT:.3e} eV A^6")
    print(f"  ratio to C6 without core well = {value / c6_si:.3f}")
print(f"Thermal energy at 1 K = {const.k / const.e:.3e} eV")
print("verified")
```

Running it gives:

```
Hydrogen C6 = 6.4990 atomic units = 3.883 eV A^6
Hydrogen polarizability = 4.5000 atomic units
Si inputs (rough): eps = 12, m_t = 0.19, m_l = 0.92 electron masses
GaAs inputs (rough): eps = 13, m_e = 0.067, m_h = 0.5 electron masses
Si one-mass value m = 0.2583 electron masses
GaAs exciton reduced mass = 0.0591 electron masses
Si donor, one mass: radius a* = 24.6 A
Si donor, one mass: energy unit E* = 0.04882 eV, binding = 0.02441 eV
Si donor, one mass: C6 = 7.000e+07 eV A^6 = 1.171e+08 atomic units
Si donor, one mass: C6 ratio to hydrogen = 1.803e+07
Si donor, one mass: R = 20 a* = 492 A, E = -4.957e-09 eV
Si donor, one mass: mean excitation energy = 0.02253 eV
Si donor, one mass: retardation length = 2.53e+04 A
GaAs donor: radius a* = 102.7 A
GaAs donor: energy unit E* = 0.01079 eV, binding = 0.00539 eV
GaAs donor: C6 = 8.215e+10 eV A^6 = 1.375e+11 atomic units
GaAs donor: C6 ratio to hydrogen = 2.115e+10
GaAs donor: R = 20 a* = 2054 A, E = -1.095e-09 eV
GaAs donor: mean excitation energy = 0.00498 eV
GaAs donor: retardation length = 1.10e+05 A
GaAs exciton: radius a* = 116.4 A
GaAs exciton: energy unit E* = 0.00951 eV, binding = 0.00476 eV
GaAs exciton: C6 = 1.541e+11 eV A^6 = 2.578e+11 atomic units
GaAs exciton: C6 ratio to hydrogen = 3.967e+10
GaAs exciton: R = 20 a* = 2329 A, E = -9.660e-10 eV
GaAs exciton: mean excitation energy = 0.00439 eV
GaAs exciton: retardation length = 1.25e+05 A
GaAs polar phonon energy (rough input) = 0.036 eV
GaAs donor C6, radial grid / scaling law = 1.00005
Fitted power of R from diagonalization = -6.00000
C6 ratio GaAs donor / Si one-mass donor = 1173.6
C6 ratio GaAs exciton / GaAs donor = 1.875
Si anisotropic: binding = 0.02818 eV
Si anisotropic: C6 = 3.773e+07 eV A^6 = 6.315e+07 atomic units
Si anisotropic C6 / one-mass C6 = 0.539
Si mass that reproduces binding = 0.2982 electron masses
Si mass that reproduces C6 = 0.2923 electron masses
Si measured donor binding (rough input) = 0.045 eV
Si with core well of width 2.65 A: C6 = 4.191e+06 eV A^6
  ratio to C6 without core well = 0.111
Si with core well of width 5.29 A: C6 = 4.675e+06 eV A^6
  ratio to C6 without core well = 0.124
Thermal energy at 1 K = 8.617e-05 eV
verified
```
